# Band-filling correction for a shallow donor in a supercell: verification in Python

```python
"""Band-filling correction for a shallow donor in a periodic supercell.

Result under test: for one conduction electron per cell, subtracting
    B = sum_k f_k (e_k - e_Gamma)
from the self-consistent energy gives the energy of the same cell with its
electron at the band edge, up to a remainder quadratic in the density change;
for a nearly uniform density and a local potential, B is close to the kinetic
energy of band filling.
f_k: occupations (sum 1); e_k: lowest-band energies; e_Gamma: band edge.
Model: envelope electrons, Hartree energy, local exchange, Gaussian donor;
exchange is divided by the permittivity, like the Coulomb terms.
Internal units: length = (permittivity/mass) bohr,
energy = (mass/permittivity^2) hartree. Energy zero: isolated ionized donor
plus one electron at the host band edge.
"""
from collections import Counter
from itertools import permutations, product
import numpy as np
from scipy.constants import physical_constants, k as k_B, e as q_e
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.special import erfc

HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e9
N = 21
GAMMA = (0.0, 0.0, 0.0)
CX = (3 / np.pi) ** (1 / 3)


def fill_mesh(n):
    """Fill an n*n*n uniform mesh with one electron; cubic representatives."""
    ticks = [2 * i + 1 - n for i in range(n)]
    shells = Counter(tuple(sorted(map(abs, p)))
                     for p in product(ticks, repeat=3))
    points, occupations, left = [], [], 1.0
    for key in sorted(shells, key=lambda p: sum(x * x for x in p)):
        amount = min(left, 2 * shells[key] / n**3)
        if amount > 1e-12:
            points.append(tuple(x / (2 * n) for x in key))
            occupations.append(amount)
            left -= amount
    return points, np.array(occupations)


def symmetrize(field):
    for axis in range(3):
        field = 0.5 * (field + np.roll(np.flip(field, axis), 1, axis))
    return sum(field.transpose(p) for p in permutations(range(3))) / 6


def solve_cell(length, points, occupations, width,
               donor=1.0, exchange=1.0, cutoff=12):
    """Self-consistent energy at fixed occupations of the lowest band."""
    volume = length**3
    freq = np.rint(np.fft.fftfreq(N) * N).astype(int)
    gx, gy, gz = np.meshgrid(freq, freq, freq, indexing="ij")
    integer_sq = gx**2 + gy**2 + gz**2
    unit = 2 * np.pi / length
    g_sq = unit**2 * integer_sq
    coulomb = np.zeros_like(g_sq)
    coulomb[integer_sq > 0] = 4 * np.pi / g_sq[integer_sq > 0]
    keep = integer_sq <= cutoff
    waves = np.array([gx[keep], gy[keep], gz[keep]]).T
    difference = tuple(np.moveaxis(waves[:, None] - waves[None], 2, 0))
    place = tuple(waves.T)
    donor_g = donor * np.exp(-g_sq * width**2 / 2) / volume
    density = np.full((N, N, N), 1 / volume)
    for _ in range(200):
        density_g = np.fft.fftn(density).real / N**3
        electrostatic = coulomb * (density_g - donor_g)
        v_x = -exchange * CX * density ** (1 / 3)
        potential = electrostatic + np.fft.fftn(v_x).real / N**3
        matrix = potential[difference]
        new = np.zeros_like(density)
        levels, kinetic = [], 0.0
        for point, occ in zip(points, occupations):
            t = 0.5 * unit**2 * ((waves + np.array(point)) ** 2).sum(axis=1)
            value, vector = eigh(matrix + np.diag(t), subset_by_index=[0, 0])
            levels.append(value[0])
            if occ > 0:
                c = vector[:, 0]
                orbital = np.zeros((N, N, N), complex)
                orbital[place] = c
                orbital = np.fft.ifftn(orbital) * N**3
                new += occ * np.abs(orbital) ** 2 / volume
                kinetic += occ * np.sum(c**2 * t)
        new = symmetrize(new)
        change = np.max(np.abs(new - density)) * volume
        density = new
        if change < 1e-10:
            break
    else:
        raise RuntimeError("self-consistency not reached")
    density_g = np.fft.fftn(density).real / N**3
    charge = density_g - donor_g
    e_static = 0.5 * volume * np.sum(coulomb * charge**2)
    e_static -= donor**2 / (2 * np.sqrt(np.pi) * width)
    e_x = -0.75 * exchange * CX * volume * np.mean(density ** (4 / 3))
    far = np.sum(coulomb * charge * (1 - 2 * ((gx + gy + gz) % 2)))
    return dict(energy=kinetic + e_static + e_x, kinetic=kinetic,
                levels=np.array(levels), far=far)


def filled_cell(length, n, width, **options):
    """Cell filled on an n*n*n mesh; the band edge is solved as well."""
    points, occ = fill_mesh(n)
    out = solve_cell(length, points + [GAMMA], np.append(occ, 0.0),
                     width, **options)
    eps, edge = out["levels"][:-1], out["levels"][-1]
    out["filling"] = np.sum(occ * (eps - edge))
    out["corrected"] = out["energy"] - out["filling"]
    above_host = eps - out["far"]
    out["shift"] = edge - out["far"]
    out["signed"] = out["energy"] - np.sum(occ * above_host)
    out["step"] = out["energy"] - np.sum(occ * np.maximum(above_host, 0))
    return out


def edge_cell(length, width, **options):
    return solve_cell(length, [GAMMA], [1.0], width, **options)


def lattice_potential(position):
    """Unit point charges on a unit cubic lattice, neutral background."""
    eta = np.sqrt(np.pi)
    r = np.array(position)
    total = -np.pi / eta**2
    for cell in product(range(-4, 5), repeat=3):
        shift = np.array(cell)
        distance = np.linalg.norm(r - shift)
        if distance > 1e-12:
            total += erfc(eta * distance) / distance
        else:
            total -= 2 * eta / np.sqrt(np.pi)
        if any(cell):
            g = 2 * np.pi * shift
            g2 = g @ g
            total += (4 * np.pi / g2 * np.exp(-g2 / (4 * eta**2))
                      * np.cos(g @ r))
    return total


# Dense-mesh kinetic energy against the Fermi-gas formula (unit cell, mass 1)
n_dense = 60
axis = (2 * np.arange(n_dense) + 1 - n_dense) / (2 * n_dense)
k_sq = (axis[:, None, None]**2 + axis[None, :, None]**2
        + axis[None, None, :]**2).ravel()
mesh_mean = np.mean(np.sort(k_sq)[:n_dense**3 // 2]) * (2 * np.pi)**2 / 2
fermi_mean = 0.6 * (3 * np.pi**2) ** (2 / 3) / 2
assert abs(mesh_mean / fermi_mean - 1) < 2e-3

# Occupation path from the filled band to the edge, Hartree interaction
path_points, path_occ = fill_mesh(4)
path_length, path_width = 1.6, 0.16
path_energy, path_slope = [], []
for lam in (0.0, 0.5, 1.0):
    run = solve_cell(path_length, path_points + [GAMMA],
                     np.append((1 - lam) * path_occ, lam),
                     path_width, exchange=0.0)
    path_energy.append(run["energy"])
    path_slope.append(run["levels"][-1]
                      - np.sum(path_occ * run["levels"][:-1]))
path_change = path_energy[2] - path_energy[0]
path_integral = (path_slope[0] + 4 * path_slope[1] + path_slope[2]) / 6
path_remainder = path_slope[0] - path_change
assert abs(path_integral - path_change) < 0.05 * abs(path_remainder)


# Quadratic dependence of the remainder on donor strength
def remainder(strength):
    options = dict(donor=strength, exchange=0.0)
    return (filled_cell(0.8, 4, 0.08, **options)["corrected"]
            - edge_cell(0.8, 0.08, **options)["energy"])


remainder_ratio = remainder(0.5) / remainder(0.25)
assert abs(remainder_ratio - 4) < 0.4

# Dense limit of the result that uses the far-aligned host edge
xi = lattice_potential((0.0, 0.0, 0.0))
phi_corner = lattice_potential((0.5, 0.5, 0.5))
signed_constant = xi / 2 - phi_corner + CX / 4
dense_length = 0.05
dense_signed = filled_cell(dense_length, 4, 0.1 * dense_length)["signed"]
assert abs(dense_signed * dense_length / signed_constant - 1) < 0.03

# Worked example: rough parameters in the regime of n-type ZnO
mass, eps_static, eps_fast = 0.28, 8.5, 3.7
formula_volume, donor_width = 0.0238, 0.15
gap, phonon, temperature = 3.4, 0.072, 300.0
radius = eps_static / mass * BOHR
energy_unit = mass / eps_static**2 * HARTREE
width = donor_width / radius
sizes = (96, 324, 768)
lengths = [(n * formula_volume) ** (1 / 3) for n in sizes]
main_length = lengths[0] / radius
mesh_runs = {n: filled_cell(main_length, n, width) for n in (1, 2, 3, 4)}
main = mesh_runs[4]
edge_run = edge_cell(main_length, width)

raw_values = [r["energy"] for r in mesh_runs.values()]
corrected_values = [r["corrected"] for r in mesh_runs.values()]
raw_spread, corrected_spread = np.ptp(raw_values), np.ptp(corrected_values)
assert corrected_spread < 0.01 * raw_spread
kinetic_change = main["kinetic"] - edge_run["kinetic"]
assert abs(kinetic_change / main["filling"] - 1) < 0.02
free_points, free_occ = fill_mesh(4)
free_filling = np.sum(free_occ * (np.array(free_points)**2).sum(axis=1))
free_filling *= (2 * np.pi / main_length)**2 / 2
assert abs(main["filling"] / free_filling - 1) < 0.02
uniform = (xi / (2 * main_length) + 2 * np.pi * width**2 / main_length**3
           - 0.75 * CX / main_length)
assert edge_run["energy"] < uniform
assert abs(edge_run["energy"] / uniform - 1) < 0.05
fine = filled_cell(main_length, 4, width, cutoff=20)
basis_change = abs(fine["energy"] - main["energy"]) * energy_unit
assert basis_change < 1e-3
assert abs(main["signed"]) < abs(main["energy"])

# Sizes of neglected effects
kin_unit = HARTREE * BOHR**2 / (2 * mass)
density = 1 / lengths[0]**3
e_fermi = kin_unit * (3 * np.pi**2 * density) ** (2 / 3)
mean_fermi = 0.6 * e_fermi
alpha = (1 - mass)**2 / gap
mean_kane = quad(lambda x: 3 * x**2 * (
    np.sqrt(1 + 4 * alpha * e_fermi * x**2) - 1) / (2 * alpha), 0, 1)[0]
device_density = 1e18
device_mean = 0.6 * kin_unit * (3 * np.pi**2 * device_density * 1e-21)**(2/3)
frolich = ((1 / eps_fast - 1 / eps_static)
           * np.sqrt(mass * HARTREE / (2 * phonon)))
fast_radius = eps_fast / mass * BOHR
fast_unit = mass / eps_fast**2 * HARTREE
fast = filled_cell(lengths[0] / fast_radius, 4, donor_width / fast_radius)

print(f"Mass, static and fast permittivity: {mass}, {eps_static}, {eps_fast}")
print(f"Formula-unit volume: {formula_volume} nm^3; donor width: "
      f"{donor_width} nm")
print(f"Effective radius: {radius:.3f} nm; energy unit: {energy_unit:.4f} eV")
print(f"Main cell: {sizes[0]} formula units, L = {lengths[0]:.3f} nm")
print(f"Electron density: {density * 1e21:.3e} cm^-3")
print(f"Fermi energy: {e_fermi:.4f} eV; mean kinetic: {mean_fermi:.4f} eV")
print(f"Dense mesh / Fermi-gas mean: {mesh_mean / fermi_mean:.5f}")
print("Mesh n: raw energy, filling energy B, corrected energy (eV)")
for n, r in mesh_runs.items():
    print(f"  {n}: {r['energy'] * energy_unit:.5f}, "
          f"{r['filling'] * energy_unit:.5f}, "
          f"{r['corrected'] * energy_unit:.5f}")
print(f"Spread over meshes, raw: {raw_spread * energy_unit:.5f} eV")
print(f"Spread, corrected: {corrected_spread * energy_unit * 1e3:.4f} meV")
print(f"Kinetic energy, filled mesh 4: {main['kinetic']*energy_unit:.5f} eV")
print(f"Kinetic energy, edge only: {edge_run['kinetic']*energy_unit:.5f} eV")
print(f"Their difference: {kinetic_change * energy_unit:.5f} eV")
print(f"Free-electron B, mesh 4: {free_filling * energy_unit:.5f} eV")
print(f"Self-consistent edge energy: {edge_run['energy']*energy_unit:.5f} eV")
print(f"Uniform-density estimate: {uniform * energy_unit:.5f} eV")
print(f"Edge shift from aligned host: {main['shift'] * energy_unit:.5f} eV")
print("Units: L (nm), raw, B, cell-edge, signed host, step host (eV)")
for n, length in zip(sizes, lengths):
    r = main if n == sizes[0] else filled_cell(length / radius, 4, width)
    values = [r[key] * energy_unit for key in
              ("energy", "filling", "corrected", "signed", "step")]
    print(f"  {n}: {length:.3f}, " + ", ".join(f"{v:.4f}" for v in values))
print(f"Lattice constants xi, phi_c: {xi:.5f}, {phi_corner:.5f}")
print(f"Signed dense-limit coefficient: {signed_constant:.5f}")
print(f"Same from cell L=0.05: {dense_signed * dense_length:.5f}")
print(f"Path test, energy change: {path_change:.8f} effective hartree")
print(f"Path test, integral: {path_integral:.8f} effective hartree")
print(f"Path test, initial slope: {path_slope[0]:.8f} effective hartree")
print(f"Remainder ratio on doubling donor strength: {remainder_ratio:.4f}")
print(f"Basis change: {basis_change * 1e3:.4f} meV")
print(f"Nonparabolicity: {alpha:.4f} /eV for gap {gap} eV")
print(f"Nonparabolic mean filling energy: {mean_kane:.4f} eV")
print(f"Mean energy factor, one mass +10%: {1.1**(-1/3):.4f}")
print(f"Mean energy factor, full spin polarization: {2**(2/3):.4f}")
print(f"Fast screening: raw {fast['energy'] * fast_unit:.4f} eV, "
      f"B {fast['filling'] * fast_unit:.4f} eV")
print(f"Fast screening, cell-edge result: "
      f"{fast['corrected'] * fast_unit:.4f} eV")
print(f"Fast screening, signed host: {fast['signed'] * fast_unit:.4f} eV")
print(f"Polaron coupling: {frolich:.3f}; weak-coupling shift: "
      f"{-frolich * phonon:.4f} eV (phonon {phonon} eV)")
print(f"Hydrogenic donor binding: {energy_unit / 2:.4f} eV")
print(f"Density^(1/3) times radius: {density**(1/3) * radius:.3f}")
print(f"Mean thermal energy at {temperature:.0f} K: "
      f"{1.5 * k_B * temperature / q_e:.4f} eV")
print(f"Zero-temperature mean at {device_density:.0e} cm^-3: "
      f"{device_mean:.5f} eV")
print("checks complete")
```

Running it gives:

```
Mass, static and fast permittivity: 0.28, 8.5, 3.7
Formula-unit volume: 0.0238 nm^3; donor width: 0.15 nm
Effective radius: 1.606 nm; energy unit: 0.1055 eV
Main cell: 96 formula units, L = 1.317 nm
Electron density: 4.377e+20 cm^-3
Fermi energy: 0.7507 eV; mean kinetic: 0.4504 eV
Dense mesh / Fermi-gas mean: 1.00000
Mesh n: raw energy, filling energy B, corrected energy (eV)
  1: -0.26937, 0.00000, -0.26937
  2: 0.31049, 0.57985, -0.26937
  3: 0.21404, 0.48340, -0.26937
  4: 0.16527, 0.43464, -0.26937
Spread over meshes, raw: 0.57985 eV
Spread, corrected: 0.0002 meV
Kinetic energy, filled mesh 4: 0.43884 eV
Kinetic energy, edge only: 0.00248 eV
Their difference: 0.43636 eV
Free-electron B, mesh 4: 0.43547 eV
Self-consistent edge energy: -0.26937 eV
Uniform-density estimate: -0.26698 eV
Edge shift from aligned host: -0.21555 eV
Units: L (nm), raw, B, cell-edge, signed host, step host (eV)
  96: 1.317, 0.1653, 0.4346, -0.2694, -0.0538, -0.0715
  324: 1.976, 0.0069, 0.1923, -0.1854, -0.0390, -0.0596
  768: 2.634, -0.0344, 0.1074, -0.1417, -0.0318, -0.0503
Lattice constants xi, phi_c: -2.83730, -0.80194
Signed dense-limit coefficient: -0.37053
Same from cell L=0.05: -0.37351
Path test, energy change: -1.07573940 effective hartree
Path test, integral: -1.07573940 effective hartree
Path test, initial slope: -1.07590830 effective hartree
Remainder ratio on doubling donor strength: 4.1718
Basis change: 0.0000 meV
Nonparabolicity: 0.1525 /eV for gap 3.4 eV
Nonparabolic mean filling energy: 0.4190 eV
Mean energy factor, one mass +10%: 0.9687
Mean energy factor, full spin polarization: 1.5874
Fast screening: raw -0.1960 eV, B 0.4307 eV
Fast screening, cell-edge result: -0.6266 eV
Fast screening, signed host: -0.1433 eV
Polaron coupling: 1.110; weak-coupling shift: -0.0799 eV (phonon 0.072 eV)
Hydrogenic donor binding: 0.0527 eV
Density^(1/3) times radius: 1.220
Mean thermal energy at 300 K: 0.0388 eV
Zero-temperature mean at 1e+18 cm^-3: 0.00781 eV
checks complete
```
